# Area scaling of a Schottky barrier in parallel with one filament: a numerical check

```python
"""Area scaling of a barrier and one filament conducting in parallel.

Result under test, at fixed read voltage V:
    1/R = A/rho + 1/R_f,  rho = V/J(V),  A_cross = rho/R_f.
A: pad area; J: barrier current density; R_f: filament resistance.
J follows from drift, diffusion and emission in a parabolic depletion layer.
The interface share is w = A/(A + A_cross), and dlnR/dlnA = -w.
For relative scatter s on n pads, std(ln A_cross) = s/(sqrt(n)*std(w)).
All internal quantities are SI, with energies phi in eV.
Material parameters are rough values in the regime of a Pt/TiO2-x cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import least_squares
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import dawsn

q, kB, hbar = const.e, const.k, const.hbar
mass = const.m_e
eps = 50 * const.epsilon_0
eps_optical = 6 * const.epsilon_0
thickness = 50e-9
donors = 3e24
mobility = 1e-4
barrier = 0.60
temperature = 300.0
read_voltage = 0.20
filament_radius = 5e-9
filament_sigma = 1e5
um2 = 1e-12


def junction(voltage, temp=temperature, phi=barrier):
    """Return thermal voltage, bending, width, n_eq, v_R, v_D."""
    vt = kB * temp / q
    nc = 2 * (mass * kB * temp / (2 * np.pi * hbar**2))**1.5
    bending = phi - vt * np.log(nc / donors) - voltage
    width = np.sqrt(2 * eps * bending / (q * donors))
    assert bending > 3 * vt and width < thickness
    n_eq = nc * np.exp(-phi / vt)
    v_r = np.sqrt(kB * temp / (2 * np.pi * mass))
    root = np.sqrt(bending / vt)
    v_d = mobility * vt * root / (width * dawsn(root))
    return vt, bending, width, n_eq, v_r, v_d


def current_density(voltage, temp=temperature, phi=barrier):
    vt, _, _, n_eq, v_r, v_d = junction(voltage, temp, phi)
    return q * n_eq * v_r * v_d / (v_r + v_d) * np.expm1(voltage / vt)


def integrated_current(voltage):
    """Solve the transport ODE directly by combining two linear solutions."""
    vt, bending, width, n_eq, v_r, _ = junction(voltage)
    diffusion = mobility * vt
    a = bending / vt

    def density_at_edge(flux, start):
        # Density is in units n_eq, flux in n_eq*v_R, position in width.
        def slope(x, n):
            return flux * v_r * width / diffusion + 2 * a * (1 - x) * n
        answer = solve_ivp(slope, (0, 1), [start], method="DOP853",
                           rtol=1e-10, atol=1e-12)
        assert answer.success
        return answer.y[0, -1]

    no_flux = density_at_edge(0.0, 1.0)
    unit_flux = density_at_edge(1.0, 1.0)
    flux = (donors / n_eq - no_flux) / unit_flux
    return q * n_eq * v_r * flux


# The emission velocity is the one-sided Maxwell average.
vt, bending, width, n_eq, v_r, v_d = junction(read_voltage)
speed = np.sqrt(kB * temperature / mass)
maxwell_flux = speed * quad(
    lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, np.inf)[0]
assert abs(maxwell_flux / v_r - 1) < 1e-8
for voltage in (-0.2, 0.05, 0.2, 0.3):
    assert abs(integrated_current(voltage) / current_density(voltage) - 1) < 1e-5

J = current_density(read_voltage)
rho = read_voltage / J
G_f = filament_sigma * np.pi * filament_radius**2 / thickness
R_f = 1 / G_f
A_cross = rho / R_f
sigma_neutral = q * donors * mobility


def solve_cylinder(radius, s_top, s_bottom, s_core, v_top=1.0, heat=0.0):
    """Axisymmetric finite volumes; return top current and peak potential.

    With thermal conductivities and a heat source, potential means temperature.
    """
    re = np.r_[np.linspace(0, filament_radius, 7),
               np.geomspace(filament_radius, radius, 81)[1:]]
    ze = np.r_[np.linspace(0, width, 21),
               np.linspace(width, thickness, 15)[1:]]
    rc, zc = (re[1:] + re[:-1]) / 2, (ze[1:] + ze[:-1]) / 2
    dz, area = np.diff(ze), np.pi * np.diff(re**2)
    s = np.tile(np.where(zc < width, s_top, s_bottom), (len(rc), 1))
    core = rc < filament_radius
    if s_core is not None:
        s[core, :] = s_core
    half = dz / (2 * s)
    vertical = area[:, None] / (half[:, :-1] + half[:, 1:])
    radial = 2 * np.pi * dz / (
        np.log(re[1:-1] / rc[:-1])[:, None] / s[:-1]
        + np.log(rc[1:] / re[1:-1])[:, None] / s[1:])
    top, bottom = area / half[:, 0], area / half[:, -1]
    index = np.arange(s.size).reshape(s.shape)
    left = np.r_[index[:, :-1].ravel(), index[:-1].ravel()]
    right = np.r_[index[:, 1:].ravel(), index[1:].ravel()]
    link = np.r_[vertical.ravel(), radial.ravel()]
    diagonal = (np.bincount(left, link, s.size)
                + np.bincount(right, link, s.size))
    diagonal[index[:, 0]] += top
    diagonal[index[:, -1]] += bottom
    source = np.zeros(s.shape)
    source[core, :] = heat * area[core, None] * dz
    source[:, 0] += top * v_top
    every = np.arange(s.size)
    matrix = coo_matrix((np.r_[diagonal, -link, -link],
                         (np.r_[every, left, right],
                          np.r_[every, right, left]))).tocsc()
    potential = spsolve(matrix, source.ravel()).reshape(s.shape)
    return np.sum(top * (v_top - potential[:, 0])), potential.max()


def cell_conductance(area, with_filament=True):
    core = filament_sigma if with_filament else None
    return solve_cylinder(np.sqrt(area / np.pi), width / rho,
                          sigma_neutral, core)[0]


pads = np.geomspace(1e2, 1e6, 9) * um2
G_with = np.array([cell_conductance(A) for A in pads])
G_without = np.array([cell_conductance(A, False) for A in pads])
extra = G_with - G_without
assert np.ptp(extra) / extra.mean() < 1e-3
assert abs(extra.mean() / G_f - 1) < 0.03
assert np.max(abs(G_without * rho / pads - 1)) < 1e-3
assert np.max(abs(G_with / (G_f + pads / rho) - 1)) < 0.03
step = 1.05
slope = -np.log(cell_conductance(A_cross * step)
                / cell_conductance(A_cross / step)) / (2 * np.log(step))
assert abs(slope + 0.5) < 0.01
R_at_cross = 1 / cell_conductance(A_cross)
assert abs(R_at_cross / (R_f / 2) - 1) < 0.02
A_direct = read_voltage * extra.mean() / integrated_current(read_voltage)
assert abs(A_direct / A_cross - 1) < 0.03

# Low-bias limit of the voltage-dependent crossover.
_, _, _, n0, vr0, vd0 = junction(0.0)
A_zero = G_f * vt / (q * n0 * vr0 * vd0 / (vr0 + vd0))
tiny = 1e-5
assert abs(G_f * tiny / integrated_current(tiny) / A_zero - 1) < 2e-3


def fit_parallel(areas, conductances):
    """Fit positive filament and areal conductances to log conductance."""
    a = areas / um2
    start = np.log([conductances.min(), conductances.max() / a.max()])
    result = least_squares(
        lambda p: np.log(np.exp(p[0]) + np.exp(p[1]) * a)
        - np.log(conductances), start, method="lm")
    assert result.success
    return result.x


rng = np.random.default_rng(12)
scatter = 0.10
data = G_with * np.exp(scatter * rng.standard_normal(len(pads)))
fit = fit_parallel(pads, data)
R_fit, rho_fit = np.exp(-fit[0]), np.exp(-fit[1]) * um2
A_fit = rho_fit / R_fit
share = pads / (pads + A_cross)
predicted_error = scatter / (np.sqrt(len(pads)) * np.std(share))
trials = []
for _ in range(500):
    noisy = G_with * np.exp(scatter * rng.standard_normal(len(pads)))
    p = fit_parallel(pads, noisy)
    trials.append(p[0] - p[1])
observed_error = np.std(trials, ddof=1)
assert abs(observed_error / predicted_error - 1) < 0.15
assert abs(np.log(A_fit / A_cross)) < 4 * predicted_error
small = np.geomspace(1e2, 1e3, 9) * um2
small_share = small / (small + A_cross)
small_error = scatter / (np.sqrt(len(small)) * np.std(small_share))

# Sizes of omitted effects.
def image_lowering(voltage):
    _, bend, w, _, _, _ = junction(voltage)
    return np.sqrt(q * (2 * bend / w) / (4 * np.pi * eps_optical))


image_factor = [np.exp((image_lowering(v) - image_lowering(0)) / vt)
                for v in (read_voltage, -read_voltage)]
x = np.linspace(0, width, 4001)
profile = bending * (1 - x / width)**2
energy = np.linspace(0, bending, 601)
action = np.array([2 * np.trapezoid(np.sqrt(
    2 * mass * q * np.maximum(profile - e, 0)) / hbar, x)
    if hasattr(np, "trapezoid") else 2 * np.trapz(np.sqrt(
    2 * mass * q * np.maximum(profile - e, 0)) / hbar, x) for e in energy])
weight = np.exp((bending - energy) / vt - action) / vt
tunnel_factor = 1 + np.sum((weight[1:] + weight[:-1]) * np.diff(energy)) / 2
metal_sigma, metal_thickness, heat_k = 5e6, 50e-9, 3.0
constriction = 2 / (4 * metal_sigma * filament_radius)
sheet_resistance = 1 / (metal_sigma * metal_thickness)
neutral_specific = (thickness - width) / sigma_neutral
heating = solve_cylinder(1e-6, heat_k, heat_k, heat_k, 0.0,
                         filament_sigma * (read_voltage / thickness)**2)[1]
hot_A = G_f * read_voltage / current_density(read_voltage, temp=358)
high_A = G_f * read_voltage / current_density(read_voltage, phi=barrier+.05)
nc = 2 * (mass * kB * temperature / (2 * np.pi * hbar**2))**1.5
small_cell = (50e-9)**2

print(f"Film thickness: {thickness*1e9:.0f} nm; permittivity: {eps/const.epsilon_0:.0f}")
print(f"Effective barrier: {barrier:.2f} eV; temperature: {temperature:.0f} K")
print(f"Donor density: {donors/1e6:.1e} cm^-3; mass: {mass/const.m_e:.1f} m_e")
print(f"Film mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"Filament radius: {filament_radius*1e9:.1f} nm")
print(f"Filament conductivity: {filament_sigma/100:.0f} S/cm")
print(f"Read voltage: {read_voltage:.2f} V; thermal voltage: {vt*1e3:.2f} mV")
print(f"Band bending at read: {bending:.3f} eV")
print(f"Depletion width at read: {width*1e9:.2f} nm")
print(f"Metal-side equilibrium density: {n_eq/1e6:.3e} cm^-3")
print(f"Emission velocity v_R: {v_r*100:.3e} cm/s")
print(f"Drift-diffusion velocity v_D: {v_d*100:.3e} cm/s")
print(f"Barrier current density: {J/1e4:.4f} A/cm2")
print(f"Specific interface resistance: {rho*1e4:.4f} ohm cm2")
print(f"Filament resistance: {R_f:.1f} ohm")
print(f"Matched current per path: {read_voltage/R_f*1e6:.2f} uA")
print(f"Crossover area: {A_cross/um2:.4e} um2 = {A_cross*1e4:.3e} cm2")
print(f"Crossover square side: {np.sqrt(A_cross)*1e6:.1f} um")
print(f"Solver resistance at crossover: {R_at_cross:.1f} ohm")
print(f"Solver log slope at crossover: {slope:.4f}")
print(f"Solver extra / ideal filament conductance: {extra.mean()/G_f:.5f}")
print(f"Relative spread of extra over pads: {np.ptp(extra)/extra.mean():.1e}")
print("Pad area (um2), simulated R (ohm), ideal R (ohm), interface share:")
for A, G, w in zip(pads, data, share):
    print(f"  {A/um2:.3e}  {1/G:.2f}  {1/(G_f+A/rho):.2f}  {w:.4f}")
print(f"Added log scatter: {scatter:.2f}")
print(f"Fitted filament resistance: {R_fit:.1f} ohm")
print(f"Fitted specific resistance: {rho_fit*1e4:.4f} ohm cm2")
print(f"Fitted crossover area: {A_fit/um2:.4e} um2")
print(f"Log error of crossover, formula: {predicted_error:.4f}")
print(f"Log error of crossover, 500 fits: {observed_error:.4f}")
print(f"Log error, nine pads of 100-1000 um2: {small_error:.2f} (linear)")
print(f"Crossover at zero bias: {A_zero/um2:.3e} um2")
for voltage in (-0.2, 0.1, 0.3):
    value = G_f * voltage / current_density(voltage)
    print(f"Crossover at {voltage:+.1f} V: {value/um2:.3e} um2")
print(f"Crossover at 358 K, +0.2 V: {hot_A/um2:.3e} um2")
print(f"Crossover factor for barrier +0.05 eV: {high_A/A_cross:.2f}")
print(f"Crossover with 1 Mohm ruptured filament: {rho/1e6/um2:.2f} um2")
print(f"Interface share in 50 nm square cell: {small_cell/(small_cell+A_cross):.2e}")
print(f"Image-force factor on n_eq alone (not on J), +0.2/-0.2 V: {image_factor[0]:.2f}/{image_factor[1]:.2f}")
print(f"Coherent tunnelling factor on emission, barrier without image rounding: {tunnel_factor:.2f}")
print(f"Neutral-film / interface resistance: {neutral_specific/rho:.1e}")
print(f"Two electrode constrictions, half-space electrodes: {constriction:.1f} ohm")
print(f"Electrode sheet resistance: {sheet_resistance:.1f} ohm/square")
print(f"Peak filament heating, ideal heat sinks: {heating:.1f} K")
print(f"Fringe-area fraction at crossover: {4*thickness/np.sqrt(A_cross):.1e}")
print(f"Peak depletion field at read: {2*bending/width/1e8:.3f} MV/cm")
print(f"Donor density / band density: {donors/nc:.3f}")
print("all assertions hold")
```

Output:

```
Film thickness: 50 nm; permittivity: 50
Effective barrier: 0.60 eV; temperature: 300 K
Donor density: 3.0e+18 cm^-3; mass: 1.0 m_e
Film mobility: 1.0 cm2/Vs
Filament radius: 5.0 nm
Filament conductivity: 1000 S/cm
Read voltage: 0.20 V; thermal voltage: 25.85 mV
Band bending at read: 0.345 eV
Depletion width at read: 25.21 nm
Metal-side equilibrium density: 2.089e+09 cm^-3
Emission velocity v_R: 2.690e+06 cm/s
Drift-diffusion velocity v_D: 2.625e+05 cm/s
Barrier current density: 0.1833 A/cm2
Specific interface resistance: 1.0913 ohm cm2
Filament resistance: 6366.2 ohm
Matched current per path: 31.42 uA
Crossover area: 1.7142e+04 um2 = 1.714e-04 cm2
Crossover square side: 130.9 um
Solver resistance at crossover: 3178.8 ohm
Solver log slope at crossover: -0.4993
Solver extra / ideal filament conductance: 1.00271
Relative spread of extra over pads: 2.5e-06
Pad area (um2), simulated R (ohm), ideal R (ohm), interface share:
  1.000e+02  6316.54  6329.28  0.0058
  3.162e+02  5615.02  6250.88  0.0181
  1.000e+03  5571.05  6015.29  0.0551
  3.162e+03  4987.91  5374.70  0.1557
  1.000e+04  3413.92  4020.68  0.3684
  3.162e+04  2522.19  2237.87  0.6485
  1.000e+05  991.48  931.60  0.8537
  3.162e+05  373.52  327.35  0.9486
  1.000e+06  108.45  107.29  0.9831
Added log scatter: 0.10
Fitted filament resistance: 5837.2 ohm
Fitted specific resistance: 1.1882 ohm cm2
Fitted crossover area: 2.0355e+04 um2
Log error of crossover, formula: 0.0855
Log error of crossover, 500 fits: 0.0857
Log error, nine pads of 100-1000 um2: 2.10 (linear)
Crossover at zero bias: 4.067e+06 um2
Crossover at -0.2 V: 2.726e+07 um2
Crossover at +0.1 V: 3.697e+05 um2
Crossover at +0.3 V: 6.408e+02 um2
Crossover at 358 K, +0.2 V: 1.106e+03 um2
Crossover factor for barrier +0.05 eV: 6.47
Crossover with 1 Mohm ruptured filament: 109.13 um2
Interface share in 50 nm square cell: 1.46e-07
Image-force factor on n_eq alone (not on J), +0.2/-0.2 V: 0.68/1.33
Coherent tunnelling factor on emission, barrier without image rounding: 2.95
Neutral-film / interface resistance: 4.7e-06
Two electrode constrictions, half-space electrodes: 20.0 ohm
Electrode sheet resistance: 4.0 ohm/square
Peak filament heating, ideal heat sinks: 13.6 K
Fringe-area fraction at crossover: 1.5e-03
Peak depletion field at read: 0.274 MV/cm
Donor density / band density: 0.120
all assertions hold
```
